## Interlayer thickness for flat bands in a polar GaN/AlN/GaN tunnel junction

An undoped AlN interlayer lies between n-type and p-type GaN, with the polar axis normal to the layers. Its polarisation charge produces a field in the interlayer. At one thickness the potential drop of that field equals the whole built-in potential, and the doped layers carry no depletion charge. This thickness is derived first with abrupt depletion regions and then with a general local charge density.

### Premises and conventions

The coordinate $x$ runs from the n side to the p side. The n-type GaN fills $x<0$, the interlayer fills $0<x<t$, and the p-type GaN fills $x>t$. All quantities depend on $x$ alone. The field $F=-d\phi/dx$ is positive when it points from the n side to the p side, and $e>0$ is the elementary charge.

1. Each layer obeys $D=\varepsilon F+P^{0}$, where $P^{0}$ is its polarisation at zero field and $\varepsilon$ its permittivity along $x$. The permittivity is $\varepsilon_s$ in GaN and $\varepsilon_i$ in the interlayer. The part of the polarisation that responds to the field is contained in $\varepsilon$.
2. Both GaN layers have the same crystal orientation and the same $P^{0}_s$. The interlayer has $P^{0}_i=P^{0}_s-s$ with $s>0$.
3. The interlayer and its two interfaces hold no charge other than the polarisation charge.
4. The GaN layers are thick enough to be neutral and free of field far from the interlayer.
5. The junction is in equilibrium, with one Fermi level $E_F$ throughout. Applied bias is introduced later.

The bound charge per area at an interface is the polarisation on its left minus that on its right. By premise 2 this gives $+s$ at $x=0$ and $-s$ at $x=t$. Positive charge on the n side and negative charge on the p side produce a field in the positive $x$ direction. Ionised donors on the n side and ionised acceptors on the p side do the same, so the polarisation charge aids the junction field.

### The built-in potential

Let $\zeta_n=E_F-E_c$ in the neutral n layer and $\delta_p=E_F-E_v$ in the neutral p layer. With the GaN band gap $E_g$, the conduction band edges far from the interlayer are

$$
E_c(-\infty)=E_F-\zeta_n,\qquad E_c(+\infty)=E_F-\delta_p+E_g .
$$

Both outer layers are the same semiconductor, so their band edges differ by $-e$ times the difference in electrostatic potential. The built-in potential $V_{bi}=\phi(-\infty)-\phi(+\infty)$ therefore obeys

$$
eV_{bi}=E_c(+\infty)-E_c(-\infty)=E_g+\zeta_n-\delta_p .
$$

The band offsets between GaN and AlN do not enter, because the difference is taken between two points in GaN. In what follows $V_{bi}>0$.

### Gauss's law through the stack

Let $q$ be the charge per area in the n-type GaN. Since the field vanishes at $x\to-\infty$, Gauss's law gives $\varepsilon_sF(0^-)=q$. No free charge sits at $x=0$, so $D$ is continuous there:

$$
\varepsilon_iF_i+P^0_s-s=q+P^0_s
\quad\Longrightarrow\quad
F_i=\frac{s+q}{\varepsilon_i}.
$$

The interlayer holds no space charge, so $F_i$ is uniform. Continuity of $D$ at $x=t$ gives

$$
\varepsilon_sF(t^+)=\varepsilon_iF_i-s=q .
$$

The field vanishes at $x\to+\infty$, so the p-type GaN carries the charge $-q$ per area. The two doped layers thus hold equal and opposite charges, whatever the value of $s$.

### Potential balance with abrupt depletion regions

Now let the n layer be depleted over a width $w_n$ with charge density $eN_D$, and the p layer over a width $w_p$ with charge density $-eN_A$. Outside these regions the GaN is neutral. Then

$$
w_n=\frac{q}{eN_D},\qquad w_p=\frac{q}{eN_A},\qquad q\ge 0 .
$$

In the n-side region the field rises linearly from zero,

$$
F(x)=\frac{eN_D(x+w_n)}{\varepsilon_s},\qquad -w_n<x<0,
$$

and the potential drop across this region is

$$
\int_{-w_n}^{0}F\,dx=\frac{eN_Dw_n^2}{2\varepsilon_s}=\frac{q^2}{2e\varepsilon_sN_D}.
$$

In the p-side region the field falls linearly to zero,

$$
F(x)=\frac{q-eN_A(x-t)}{\varepsilon_s},\qquad t<x<t+w_p,
$$

and the corresponding drop is

$$
\int_t^{t+w_p}F\,dx=\frac{qw_p}{\varepsilon_s}-\frac{eN_Aw_p^2}{2\varepsilon_s}=\frac{q^2}{2e\varepsilon_sN_A}.
$$

The interlayer contributes $F_it$. The three drops add up to the built-in potential:

$$
\frac{(s+q)t}{\varepsilon_i}+Aq^2=V_{bi},\qquad
A=\frac{1}{2e\varepsilon_s}\left(\frac1{N_A}+\frac1{N_D}\right).
$$

For a uniform permittivity one sets $\varepsilon_i=\varepsilon_s=\varepsilon$. With separate permittivities, the interlayer term contains $\varepsilon_i$ and the depletion term contains $\varepsilon_s$.

### The thickness without depletion

Setting $q=0$ in the balance removes the depletion term together with the doping densities it contains. What remains is $st/\varepsilon_i=V_{bi}$, so that

$$
\boxed{\,t_0=\frac{\varepsilon_iV_{bi}}{s}\,}
$$

The field in the interlayer is then $s/\varepsilon_i$, and its drop across $t_0$ is $V_{bi}$. The permittivity of the doped layers does not appear. The doping enters through $\zeta_n$ and $\delta_p$ in $V_{bi}$.

To find the depletion at other thicknesses, define

$$
u=\frac qs,\qquad \tau=\frac t{t_0},\qquad \kappa=\frac{As^2}{V_{bi}} .
$$

Dividing the balance by $V_{bi}$ gives

$$
\kappa u^2+(1+u)\tau=1 .
$$

For $u\ge0$ and $\tau>0$ the left side increases strictly with $u$, starting from $\tau$ at $u=0$. A solution with $u\ge0$ therefore exists if and only if $\tau\le1$, and it is unique. The quadratic formula gives

$$
u=\frac{-\tau+\sqrt{\tau^2+4\kappa(1-\tau)}}{2\kappa}
=\frac{2(1-\tau)}{\tau+\sqrt{\tau^2+4\kappa(1-\tau)}} .
$$

The second form follows on multiplying numerator and denominator by $\tau+\sqrt{\tau^2+4\kappa(1-\tau)}$. It also covers $\tau=0$, where $u=1/\sqrt\kappa$. Without an interlayer the depletion charge is thus $s/\sqrt\kappa=\sqrt{V_{bi}/A}$, which does not depend on $s$.

Differentiating the scaled balance with respect to $\tau$ gives

$$
2\kappa u\frac{du}{d\tau}+\tau\frac{du}{d\tau}+1+u=0
\quad\Longrightarrow\quad
\frac{du}{d\tau}=-\frac{1+u}{2\kappa u+\tau}<0 .
$$

The depletion charge therefore falls steadily as the interlayer grows, and it reaches zero at $t_0$. At that point $u=0$ and $\tau=1$, so the slope is $-1$. To first order in the missing thickness,

$$
q\simeq s\,\frac{t_0-t}{t_0}.
$$

The next term follows from inserting $u=\eta+c\eta^2$ with $\eta=1-\tau$ into the balance, written as $\kappa u^2+u-\eta-u\eta=0$. The terms of order $\eta^2$ give $\kappa+c-1=0$, hence

$$
u=\eta+(1-\kappa)\eta^2+O(\eta^3).
$$

For $\kappa\ge1$ the first-order expression is also an upper bound on the whole interval $0\le\tau\le1$. Inserting $u=\eta$ into the left side of the balance in this form gives $(\kappa-1)\eta^2\ge0$. That left side, $\kappa u^2+(1-\eta)u-\eta$, does not decrease with $u$ for $u\ge0$, so its root cannot exceed $\eta$.

### The same thickness for a general charge density

Abrupt depletion edges are not needed for the result. Suppose instead that the charge density in each GaN layer is a continuous function of the local potential alone. On the n side define the band bending $\psi_n(x)=\phi(-\infty)-\phi(x)$ and write the charge density as $\rho_n(\psi_n)$. A positive $\psi_n$ raises the conduction band edge relative to $E_F$. This reduces the electron density and does not reduce the number of ionised donors. Hence $\rho_n$ increases strictly with $\psi_n$, and $\rho_n(0)=0$ by neutrality.

With $F=d\psi_n/dx$, Poisson's equation reads $\varepsilon_s\,d^2\psi_n/dx^2=\rho_n(\psi_n)$. Multiplying by $d\psi_n/dx$ and integrating from the neutral end gives

$$
\frac{\varepsilon_sF^2}{2}=\int_0^{\psi_n}\rho_n(\psi')\,d\psi' .
$$

The right side is positive for every $\psi_n\ne0$, because $\rho_n$ has the sign of its argument. The sign of $F$ follows from

$$
\frac{d^2}{dx^2}\psi_n^2=2F^2+\frac{2\psi_n\rho_n(\psi_n)}{\varepsilon_s}\ge0 .
$$

The function $\psi_n^2$ is convex and tends to zero at $x\to-\infty$, so it cannot decrease with $x$. Therefore $\psi_nF\ge0$. Since $F\ne0$ wherever $\psi_n\ne0$, the field and the band bending have the same sign. At the interface, $q=\varepsilon_sF(0^-)$ thus has the sign of $\psi_n(0)$, and both vanish together.

On the p side define $\psi_p(x)=\phi(x)-\phi(+\infty)$ and write the charge density as $-\rho_p(\psi_p)$. A positive $\psi_p$ lowers the valence band edge relative to $E_F$, which reduces the hole density and does not reduce the number of ionised acceptors. Hence $\rho_p$ has the properties of $\rho_n$. Poisson's equation again takes the form $\varepsilon_s\,d^2\psi_p/dx^2=\rho_p(\psi_p)$, and the same argument, run from $x\to+\infty$ towards the interface, shows that $q$ has the sign of $\psi_p(t)$.

The potential balance is now

$$
\psi_n(0)+\psi_p(t)+\frac{qt}{\varepsilon_i}=V_{bi}-\frac{st}{\varepsilon_i}.
$$

All three terms on the left have the sign of $q$ and vanish with it. The sign of the right side therefore decides the sign of $q$:

- For $t<t_0$ the right side is positive, so $q>0$. Both doped layers have lost majority carriers at the interlayer.
- For $t=t_0$ the right side is zero, so $q=0$. The bands in both doped layers are flat up to the interlayer.
- For $t>t_0$ the right side is negative, so $q<0$. Electrons accumulate on the n side and holes on the p side.

The flat-band state at $t_0$ also satisfies every equation explicitly: the GaN is neutral and free of field, and the interlayer carries the whole drop. The formula for $t_0$ thus holds under premises 1 to 5 for any charge density of this kind.

The sign of the polarisation step is essential. If the crystal orientation is reversed, $s$ is replaced by $-s$ and the right side becomes $V_{bi}+st/\varepsilon_i$. This is positive at every thickness, so $q>0$ and no interlayer thickness removes the depletion.

### Length of the space-charge region

In the model with abrupt edges, the distance between the two neutral regions is $W=w_n+t+w_p$. The length of doped material whose dopant charge matches the polarisation charge is

$$
\ell_s=\frac se\left(\frac1{N_A}+\frac1{N_D}\right)=2\varepsilon_sAs .
$$

It gives $w_n+w_p=\ell_su$. With $r=\varepsilon_s/\varepsilon_i$ the ratio of lengths is

$$
\frac{\ell_s}{t_0}=\frac{2\varepsilon_sAs^2}{\varepsilon_iV_{bi}}=2r\kappa ,
$$

and therefore $W/t_0=\tau+2r\kappa u$. Inserting the derivative of $u$ yields

$$
\frac{dW}{dt}=1-\frac{2r\kappa(1+u)}{2\kappa u+\tau}
=\frac{\tau-2r\kappa-2\kappa u(r-1)}{2\kappa u+\tau}.
$$

If $r\ge1$ and $2r\kappa\ge1$, the numerator is negative for every $\tau<1$. Under these two conditions, which are $\varepsilon_s\ge\varepsilon_i$ and $\ell_s\ge t_0$, each added piece of interlayer removes more depletion width than it adds in thickness. The length $W$ then falls all the way to $t_0$, where it equals the interlayer thickness.

### Applied bias

Let a voltage $V$ be applied, positive when it raises the potential of the p contact relative to the n contact. Assume that the charge in each doped layer remains in local equilibrium with that layer's own constant Fermi level, and that the interlayer remains free of mobile charge. The potential difference between the neutral regions is then $V_{bi}-V$. This replaces $V_{bi}$ in the balance, while Gauss's law is unchanged. A junction of given thickness $t$ has flat bands in its doped layers at the bias

$$
V_{fb}=V_{bi}-\frac{st}{\varepsilon_i}=V_{bi}\left(1-\frac t{t_0}\right).
$$

For a reverse bias of magnitude $V_R=-V$, the flat-band thickness is $\varepsilon_i(V_{bi}+V_R)/s$. It grows by $\varepsilon_i/s$ per unit of reverse voltage.

### Numerical illustration

The compiled band gap of GaN at 300 K is 3.44 eV (Wing 2021). The compiled static relative permittivities along the polar axis are 10.4 for GaN (Ioffe Institute) and 9.21 for AlN (Feneberg 2013). The model applies these bulk values to the layers of the junction.

The remaining parameters are assumed. The polarisation charge is $s/e=$ 5 × 10¹³ cm$^{-2}$. The Fermi level lies 0.1 eV above the conduction band edge in the neutral n layer, and 0.15 eV above the valence band edge in the neutral p layer. The dopant charge densities in the depletion regions correspond to $N_D=$ 2 × 10¹⁹ cm$^{-3}$ and $N_A=$ 10¹⁹ cm$^{-3}$.

The built-in potential is

$$
V_{bi}=\frac{E_g+\zeta_n-\delta_p}{e},
$$

which equals 3.39 V. The polarisation charge is $s=$ 0.0801 C m$^{-2}$, and at flat bands the interlayer field is $s/\varepsilon_i=$ 0.982 V nm$^{-1}$. The thickness that removes the depletion is

$$
t_0=\frac{\varepsilon_iV_{bi}}s ,
$$

which equals **3.45 nm**.

For thinner interlayers the formula for $u$ gives the following depletion charges and widths.

| $t$ (nm) | $q/e$ (cm$^{-2}$) | $w_n$ (nm) | $w_p$ (nm) | $W$ (nm) |
|---|---|---|---|---|
| 0 | 1.61 × 10¹³ | 8.06 | 16.1 | 24.2 |
| 1 | 1.29 × 10¹³ | 6.43 | 12.9 | 20.3 |
| 2 | 9.05 × 10¹² | 4.53 | 9.05 | 15.6 |
| 3 | 3.99 × 10¹² | 1.99 | 3.99 | 8.98 |
| 3.45 | 0 | 0 | 0 | 3.45 |

Here $\kappa=$ 9.62, which exceeds 1, so $s(1-t/t_0)$ is an upper bound on the depletion charge. At $t=$ 3 nm the bound corresponds to 6.53 × 10¹² cm$^{-2}$, and the charge in the table lies below it. The length $\ell_s=$ 75 nm exceeds $t_0$, and the permittivity of GaN exceeds that of AlN. Both conditions for a steadily shrinking space-charge region are met, in agreement with the last column.

A junction with $t=$ 3 nm reaches flat bands in its doped layers at a forward bias of 0.443 V. Under reverse bias the flat-band thickness grows by 1.02 nm per volt. These results belong to the model with the assumed polarisation charge, Fermi levels and doping densities.